# A changed partial charge on aluminium does not prove redox: test program

```python
"""Result under test: H2AlCH3 + H2O -> H2AlOH + CH4 changes the partial charge
of Al but no oxidation state; H2AlCH3 -> AlH + CH4 does change them.
share[i, A] : fraction of localized electron pair i on atom A (sum over A = 1)
q[A]        : partial charge, nuclear charge - 2 * sum_i share[i, A]
ox[A]       : oxidation state, nuclear charge - 2 * (pairs whose largest share is on A)
Lengths are in nm on input; pyscf works in angstrom and atomic units."""
import numpy as np
from scipy import constants as const
from scipy.linalg import sqrtm
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
LENGTH = {"AlH": 0.158, "AlC": 0.197, "AlO": 0.170, "CH": 0.109, "OH": 0.095}
DIATOMIC_ALH = 0.165
TEMPERATURE = 500.0
STEP = 0.005
HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE_J / const.e
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
AMU = const.atomic_mass / const.m_e


def ligand(kind, angle_deg, stretch=0.0):
    """Atoms of H, CH3 or OH bound to Al at the origin, in a given direction."""
    a = np.radians(angle_deg)
    u = np.array([np.cos(a), np.sin(a), 0.0])
    v = np.array([-np.sin(a), np.cos(a), 0.0])
    z = np.array([0.0, 0.0, 1.0])
    if kind == "H":
        return [("H", (LENGTH["AlH"] + stretch) * u)]
    if kind == "OH":
        oxygen = (LENGTH["AlO"] + stretch) * u
        bend = np.radians(60.0)  # Al-O-H angle of 120 degrees
        return [("O", oxygen),
                ("H", oxygen + LENGTH["OH"] * (np.cos(bend) * u + np.sin(bend) * v))]
    carbon = (LENGTH["AlC"] + stretch) * u
    atoms = [("C", carbon)]
    for phi in np.radians([0.0, 120.0, 240.0]):
        side = np.cos(phi) * v + np.sin(phi) * z
        atoms.append(("H", carbon + LENGTH["CH"] * (u / 3 + np.sqrt(8) / 3 * side)))
    return atoms


def aluminium_site(first, second, third, stretch=0.0):
    return ([("Al", np.zeros(3))] + ligand(first, 90, stretch)
            + ligand(second, 210) + ligand(third, 330))


def methane():
    methyl = ligand("CH3", 90)
    up = np.array([0.0, 1.0, 0.0])
    return methyl + [("H", methyl[0][1] - LENGTH["CH"] * up)]


def water():
    half = np.radians(104.5 / 2)
    return [("O", np.zeros(3))] + [
        ("H", LENGTH["OH"] * np.array([s * np.sin(half), np.cos(half), 0.0]))
        for s in (-1, 1)]


def free_atom_basis(symbols):
    """Occupied-shell functions of the free atoms, cut from the ANO set."""
    kept = {"H": [1], "C": [2, 1], "O": [2, 1], "Al": [3, 2]}
    basis = {}
    for s in set(symbols):
        n = kept[s]
        basis[s] = [[sh[0]] + [list(row[:n[sh[0]] + 1]) for row in sh[1:]]
                    for sh in gto.basis.load("ano", s) if sh[0] < len(n)]
    return basis


def orthonormalize(c, s):
    val, vec = np.linalg.eigh(c.T @ s @ c)
    return c @ (vec / np.sqrt(val)) @ vec.T


def localize(b, starts):
    """Pair rotations that maximize the sum of squared atomic shares."""
    n = b.shape[1]
    rng = np.random.default_rng(3)
    b = b @ np.linalg.qr(rng.normal(size=(n, n)))[0]
    for _ in range(400):
        total_gain = 0.0
        for i in range(n):
            for j in range(i):
                x, y = b[:, i].copy(), b[:, j].copy()
                d = np.add.reduceat(x * x - y * y, starts) / 2
                m = np.add.reduceat(x * y, starts)
                even, odd = d @ d - m @ m, 2 * d @ m
                gain = np.hypot(even, odd) - even
                if gain > 1e-14:
                    t = np.arctan2(odd, even) / 4
                    b[:, i] = np.cos(t) * x + np.sin(t) * y
                    b[:, j] = np.cos(t) * y - np.sin(t) * x
                    total_gain += gain
        if total_gain < 1e-11:
            return b
    raise RuntimeError("localization did not converge")


def analyse(atoms, basis="def2-svp", functional=None):
    symbols = [a[0] for a in atoms]
    geometry = [(s, tuple(10 * np.asarray(r))) for s, r in atoms]
    mol = gto.M(atom=geometry, basis=basis, verbose=0)
    if functional:
        mf = dft.RKS(mol)
        mf.xc = functional
        mf.grids.level = 1
    else:
        mf = scf.RHF(mol)
    energy = mf.kernel()
    assert mf.converged
    c = mf.mo_coeff[:, mf.mo_occ > 0]
    s = mol.intor("int1e_ovlp")
    density = 2 * c @ c.T
    z = mol.atom_charges()
    ao_starts = mol.aoslice_by_atom()[:, 2]
    mulliken = z - np.add.reduceat(np.einsum("ij,ji->i", density, s), ao_starts)
    root = np.real(sqrtm(s))
    lowdin = z - np.add.reduceat(np.diag(root @ density @ root), ao_starts)
    # intrinsic atomic orbitals: free-atom functions polarized by the molecule
    small = gto.M(atom=geometry, basis=free_atom_basis(symbols), verbose=0)
    s12 = gto.intor_cross("int1e_ovlp", mol, small)
    p12 = np.linalg.solve(s, s12)
    rough = p12 @ np.linalg.solve(small.intor("int1e_ovlp"), s12.T @ c)
    rough = orthonormalize(rough, s)
    one, occ, occ_rough = np.eye(len(s)), c @ c.T @ s, rough @ rough.T @ s
    iao = (occ @ occ_rough + (one - occ) @ (one - occ_rough)) @ p12
    iao = orthonormalize(iao, s)
    b = iao.T @ s @ c
    # the atomic orbitals must hold the whole occupied space
    assert np.allclose(b.T @ b, np.eye(b.shape[1]), atol=1e-6)
    starts = small.aoslice_by_atom()[:, 2]
    q = z - 2 * np.add.reduceat((b * b).sum(axis=1), starts)
    local = localize(b, starts)
    share = np.add.reduceat(local ** 2, starts, axis=0).T
    assert np.allclose(q, z - 2 * share.sum(axis=0), atol=1e-6)
    assert share.max(axis=1).min() > 0.5  # every pair has a clear owner
    owner = share.argmax(axis=1)
    ox = z - 2 * np.bincount(owner, minlength=len(z))
    return dict(symbols=symbols, energy=energy, q=q, mulliken=mulliken,
                lowdin=lowdin, share=share, owner=owner, ox=ox,
                mass=mol.atom_mass_list())


def ox_from_bonds(atoms):
    """Oxidation states from single bonds and electronegativity order only."""
    radius = {"H": 0.031, "C": 0.076, "O": 0.066, "Al": 0.121}
    rank = {"Al": 0, "H": 1, "C": 2, "O": 3}
    ox = np.zeros(len(atoms), int)
    for i, (si, ri) in enumerate(atoms):
        for j, (sj, rj) in enumerate(atoms[:i]):
            if np.linalg.norm(ri - rj) < 1.2 * (radius[si] + radius[sj]):
                sign = int(np.sign(rank[sj] - rank[si]))
                ox[i] += sign
                ox[j] -= sign
    return ox


def tally(results, names):
    return sorted((s, int(o)) for n in names
                  for s, o in zip(results[n]["symbols"], results[n]["ox"]))


MOLECULES = {
    "H2AlCH3": aluminium_site("CH3", "H", "H"),
    "H2AlOH": aluminium_site("OH", "H", "H"),
    "H2O": water(), "CH4": methane(),
    "AlH": [("Al", np.zeros(3)), ("H", np.array([DIATOMIC_ALH, 0.0, 0.0]))],
    "(HO)2AlCH3": aluminium_site("CH3", "OH", "OH"),
    "Al(OH)3": aluminium_site("OH", "OH", "OH")}
PAIR = ("H2AlCH3", "H2AlOH")
BEFORE, AFTER = ("H2AlCH3", "H2O"), ("H2AlOH", "CH4")

res = {name: analyse(atoms) for name, atoms in MOLECULES.items()}
for name, atoms in MOLECULES.items():
    assert np.array_equal(res[name]["ox"], ox_from_bonds(atoms)), name
assert tally(res, BEFORE) == tally(res, AFTER)
assert tally(res, ["H2AlCH3"]) != tally(res, ["AlH", "CH4"])


def exchange_energy(r):
    return HARTREE_EV * (sum(r[n]["energy"] for n in AFTER)
                         - sum(r[n]["energy"] for n in BEFORE))


def charge_change(r, scheme="q", names=PAIR):
    return r[names[1]][scheme][0] - r[names[0]][scheme][0]


print("Level: RHF/def2-SVP, fixed geometries; charges in e")
for bond, value in LENGTH.items():
    print(f"bond length {bond}: {value:.3f} nm")
print(f"bond length in diatomic AlH: {DIATOMIC_ALH:.3f} nm")
for name in MOLECULES:
    r = res[name]
    states = " ".join(f"{s}{o:+d}" for s, o in zip(r["symbols"], r["ox"]))
    print(f"{name}: oxidation states {states}")
for name in PAIR:
    r = res[name]
    n = len(r["q"])
    w, own = r["share"][:, 0], r["owner"]
    from_x = 2 * w[(own > 0) & (own < n - 2)].sum()
    from_h = 2 * w[own >= n - 2].sum()
    lost = 2 * (1 - w[own == 0]).sum()
    assert abs(r["ox"][0] - from_x - from_h + lost - r["q"][0]) < 1e-6
    print(f"{name}: Al charge IAO {r['q'][0]:.3f}, Mulliken "
          f"{r['mulliken'][0]:.3f}, Lowdin {r['lowdin'][0]:.3f} e")
    print(f"{name}: electrons on Al from CH3/OH pairs {from_x:.3f}, from "
          f"two hydride pairs {from_h:.3f}; lost by Al pairs {lost:.3f}")
    print(f"{name}: group charge of CH3/OH {r['q'][1:n-2].sum():.3f}, "
          f"of two hydrides {r['q'][n-2:].sum():.3f} e")
    print(f"{name}: smallest owner share of any pair {r['share'].max(axis=1).min():.3f}")
for scheme, label in (("q", "IAO"), ("mulliken", "Mulliken"), ("lowdin", "Lowdin")):
    print(f"Al charge change CH3 -> OH, {label}: {charge_change(res, scheme):+.3f} e")
assert abs(charge_change(res)) > 0.02
schemes = [res["H2AlCH3"][k][0] for k in ("q", "mulliken", "lowdin")]
assert max(schemes) - min(schemes) > abs(charge_change(res))
print(f"spread of H2AlCH3 Al charge over schemes: {max(schemes)-min(schemes):.3f} e")

for name in ("AlH", "(HO)2AlCH3", "Al(OH)3"):
    print(f"{name}: Al charge IAO {res[name]['q'][0]:.3f} e")
kept = {n: int((res[n]["owner"] == 0).sum()) for n in ("H2AlCH3", "H2AlOH", "AlH")}
print("pairs owned by Al (5 are core): " + ", ".join(f"{n} {k}" for n, k in kept.items()))
print(f"Al charge change H2AlCH3 -> AlH (redox): "
      f"{charge_change(res, 'q', ('H2AlCH3', 'AlH')):+.3f} e")
print(f"Al charge change H2AlCH3 -> Al(OH)3 (no redox): "
      f"{charge_change(res, 'q', ('H2AlCH3', 'Al(OH)3')):+.3f} e")
print(f"Al charge change CH3 -> OH with two OH neighbours: "
      f"{charge_change(res, 'q', ('(HO)2AlCH3', 'Al(OH)3')):+.3f} e")

energy_ev = exchange_energy(res)
assert energy_ev < 0
print(f"exchange reaction energy: {energy_ev:.2f} eV = "
      f"{energy_ev * const.e * const.N_A / 1000:.0f} kJ/mol")
elimination = HARTREE_EV * (res["AlH"]["energy"] + res["CH4"]["energy"]
                            - res["H2AlCH3"]["energy"])
print(f"elimination H2AlCH3 -> AlH + CH4 energy: {elimination:.2f} eV")

for label, basis, functional in (("RHF/def2-TZVP", "def2-tzvp", None),
                                 ("PBE0/def2-SVP", "def2-svp", "pbe0")):
    other = {n: analyse(MOLECULES[n], basis, functional) for n in BEFORE + AFTER}
    assert all(np.array_equal(other[n]["ox"], res[n]["ox"]) for n in other)
    assert exchange_energy(other) < 0
    print(f"{label}: Al charges IAO {other['H2AlCH3']['q'][0]:.3f} and "
          f"{other['H2AlOH']['q'][0]:.3f} e, change {charge_change(other):+.3f} e")
    print(f"{label}: Mulliken change {charge_change(other, 'mulliken'):+.3f} e, "
          f"exchange energy {exchange_energy(other):.2f} eV")

print(f"temperature: {TEMPERATURE:.0f} K; stretch step {STEP:.3f} nm")
thermal = const.k * TEMPERATURE / HARTREE_J
for name, group in zip(PAIR, ("CH3", "OH")):
    short, long = (analyse(aluminium_site(group, "H", "H", x)) for x in (-STEP, STEP))
    mid, h = res[name], STEP / BOHR_NM
    assert np.array_equal(short["ox"], mid["ox"])
    assert np.array_equal(long["ox"], mid["ox"])
    force_const = (short["energy"] + long["energy"] - 2 * mid["energy"]) / h ** 2
    slope = (long["energy"] - short["energy"]) / (2 * h)
    shift = -slope / force_const * BOHR_NM
    assert force_const > 0 and abs(shift) < STEP
    x_mass = mid["mass"][1:-2].sum() * AMU
    rest = mid["mass"].sum() * AMU - x_mass
    mu = x_mass * rest / (x_mass + rest)
    omega = np.sqrt(force_const / mu)
    rms = BOHR_NM / np.sqrt(2 * mu * omega * np.tanh(omega / (2 * thermal)))
    dq = (long["q"][0] - short["q"][0]) / (2 * STEP)
    print(f"{name}: energy minimum along Al-{group[0]} lies {shift:+.4f} nm from input")
    print(f"{name}: rms stretch {rms:.4f} nm, Al charge shift {abs(dq)*rms:.4f} e")

print("all good")
```

Running it gives:

```
Level: RHF/def2-SVP, fixed geometries; charges in e
bond length AlH: 0.158 nm
bond length AlC: 0.197 nm
bond length AlO: 0.170 nm
bond length CH: 0.109 nm
bond length OH: 0.095 nm
bond length in diatomic AlH: 0.165 nm
H2AlCH3: oxidation states Al+3 C-4 H+1 H+1 H+1 H-1 H-1
H2AlOH: oxidation states Al+3 O-2 H+1 H-1 H-1
H2O: oxidation states O-2 H+1 H+1
CH4: oxidation states C-4 H+1 H+1 H+1 H+1
AlH: oxidation states Al+1 H-1
(HO)2AlCH3: oxidation states Al+3 C-4 H+1 H+1 H+1 O-2 H+1 O-2 H+1
Al(OH)3: oxidation states Al+3 O-2 H+1 O-2 H+1 O-2 H+1
H2AlCH3: Al charge IAO 0.721, Mulliken 0.849, Lowdin 0.610 e
H2AlCH3: electrons on Al from CH3/OH pairs 0.685, from two hydride pairs 1.594; lost by Al pairs 0.000
H2AlCH3: group charge of CH3/OH -0.308, of two hydrides -0.413 e
H2AlCH3: smallest owner share of any pair 0.541
H2AlOH: Al charge IAO 0.926, Mulliken 0.951, Lowdin 0.589 e
H2AlOH: electrons on Al from CH3/OH pairs 0.482, from two hydride pairs 1.592; lost by Al pairs 0.001
H2AlOH: group charge of CH3/OH -0.506, of two hydrides -0.420 e
H2AlOH: smallest owner share of any pair 0.597
Al charge change CH3 -> OH, IAO: +0.205 e
Al charge change CH3 -> OH, Mulliken: +0.102 e
Al charge change CH3 -> OH, Lowdin: -0.021 e
spread of H2AlCH3 Al charge over schemes: 0.239 e
AlH: Al charge IAO 0.230 e
(HO)2AlCH3: Al charge IAO 1.337 e
Al(OH)3: Al charge IAO 1.538 e
pairs owned by Al (5 are core): H2AlCH3 5, H2AlOH 5, AlH 6
Al charge change H2AlCH3 -> AlH (redox): -0.491 e
Al charge change H2AlCH3 -> Al(OH)3 (no redox): +0.817 e
Al charge change CH3 -> OH with two OH neighbours: +0.201 e
exchange reaction energy: -1.63 eV = -157 kJ/mol
elimination H2AlCH3 -> AlH + CH4 energy: 0.90 eV
RHF/def2-TZVP: Al charges IAO 0.731 and 0.945 e, change +0.214 e
RHF/def2-TZVP: Mulliken change +0.069 e, exchange energy -1.68 eV
PBE0/def2-SVP: Al charges IAO 0.588 and 0.765 e, change +0.177 e
PBE0/def2-SVP: Mulliken change +0.055 e, exchange energy -1.57 eV
temperature: 500 K; stretch step 0.005 nm
H2AlCH3: energy minimum along Al-C lies +0.0006 nm from input
H2AlCH3: rms stretch 0.0060 nm, Al charge shift 0.0176 e
H2AlOH: energy minimum along Al-O lies +0.0000 nm from input
H2AlOH: rms stretch 0.0046 nm, Al charge shift 0.0034 e
all good
```
